**1. What goes wrong without a scale**

Two-photon ionization in weak light has a rate proportional to the square of the intensity. This law gives neither its own coefficient nor the intensity at which it stops holding. Suppose it is fitted to hydrogen in weak light of photon energy 9 eV and then extended to 8×10¹⁴ W/cm². The predicted rate is more than three times too large. An estimate therefore needs two parts: the size of the leading term, and the size of its first correction.

The model is one nonrelativistic electron bound to an infinitely heavy nucleus, in a steady, coherent, linearly polarized field of angular frequency ω. The wavelength is much larger than the atom, so the dipole approximation holds. N is the smallest number of photons that can ionize, and no intermediate level is exactly on resonance.

Let I be the intensity and F = I/(ħω) the photon flux. The generalized cross section σ_N is defined by

W_N = σ_N F^N,

where W_N is the ionization rate per atom. A rate has the unit 1/time and a flux 1/(area × time). Hence σ_N has the unit area^N × time^(N−1), which is cm⁴ s for two photons.

**2. The unit estimate**

A bound electron offers a natural area and a natural time:

a₀² = 2.800×10⁻¹⁷ cm²,
τ = ħ/E_h = 2.419×10⁻¹⁷ s,

where a₀ is the Bohr radius and E_h the Hartree energy. The simplest combination with the right unit is

σ_N ~ a₀^(2N) τ^(N−1).

For two photons this gives

a₀⁴τ = (2.800×10⁻¹⁷ cm²)² × 2.419×10⁻¹⁷ s = 1.90×10⁻⁵⁰ cm⁴ s,

or 1.90×10⁻⁵⁸ m⁴ s. Each further photon multiplies the estimate by a₀²τ = 6.77×10⁻³⁴ cm² s.

Units cannot reveal dimensionless factors, and one of them is suspicious here. The atom couples to light through the fine-structure constant α ≈ 1/137, so N absorbed photons should bring a factor α^N. The estimate contains no such factor. The leading term has to be worked out to see why the estimate is still useful.

**3. The leading term in a weak field**

The electron has charge −e, so in the field E₀ cos ωt along z its interaction energy is

V(t) = eE₀ z cos ωt = (eE₀/2) z (e^(−iωt) + e^(iωt)).

Let H₀ be the field-free Hamiltonian and E_g the ground-state energy. Write the state as a sum over the net number j of absorbed photons:

ψ(t) = Σ_j φ_j e^(−i(E_g + jħω)t/ħ).

Insert this in the Schrödinger equation and collect terms with the same time dependence:

(E_g + jħω) φ_j = H₀φ_j + (eE₀/2) z (φ_(j−1) + φ_(j+1)).

In a weak field φ_j is of order E₀^|j|. For j ≥ 1 the term with φ_(j+1) is therefore smaller than the term with φ_(j−1) by a factor of order E₀². The shift of E_g is also of order E₀². Dropping both leaves

φ_j = G_j (eE₀/2) z φ_(j−1), with G_j = 1/(E_g + jħω − H₀),

starting from φ₀ = |g⟩. For j < N the energy E_g + jħω lies below the ionization threshold and, by assumption, on no bound level, so G_j is finite.

The last photon leads into the continuum at the energy E_f = E_g + Nħω. Let |E,l⟩ be continuum states of angular momentum l, normalized per unit energy, and let v = ⟨E,l|(eE₀/2) z|φ_(N−1)⟩. The amplitude c of such a state obeys

iħ dc/dt = v e^(i(E−E_f)t/ħ).

Integrating from time 0 and taking the squared modulus gives

|c|² = |v|² × 4 sin²[(E−E_f)t/2ħ]/(E−E_f)².

At long times this is sharply peaked at E_f, so v may be taken there. With ∫ sin²(ax)/x² dx = πa over all x, and a = t/2ħ, the integral over energy is 4π|v|²t/2ħ = 2π|v|²t/ħ. The rate is the coefficient of t. Summed over l it is

W_N = (2π/ħ) (eE₀/2)^(2N) Σ_l |M_N|²,
M_N = ⟨E_f,l| z G_(N−1) z … G₁ z |g⟩.

M_N contains N lengths, N−1 inverse energies and, from the normalization of the final state, one more factor energy^(−1/2). Its square therefore has the unit length^(2N)/energy^(2N−1), and a dimensionless number Q_N can be defined by

Σ_l |M_N|² = Q_N a₀^(2N)/E_h^(2N−1).

The field is now replaced by the flux. From I = ε₀cE₀²/2 = ħωF follows E₀² = 2ħωF/(ε₀c), and

(eE₀/2)² = e²ħωF/(2ε₀c).

Since α = e²/(4πε₀ħc), the combination e²/(2ε₀c) equals 2παħ. Hence

(eE₀/2)² = 2παħ·ħωF.

With w = ħω/E_h the rate becomes

W_N = (2π/ħ)(2παħ·wE_h F)^N Q_N a₀^(2N)/E_h^(2N−1)
  = 2π(E_h/ħ)(2παw (ħ/E_h) a₀² F)^N Q_N
  = (2π/τ)(2παw a₀²τF)^N Q_N.

In the second line one factor E_h was taken out, which leaves E_h² in the denominator for each photon; one of these cancels the E_h in the numerator. Division by F^N gives

σ_N = 2π (2παw)^N Q_N a₀^(2N) τ^(N−1).

This is the leading asymptotic result for weak fields. The unit estimate amounts to setting 2π(2παw)^N Q_N = 1.

**4. Why the missing α does little harm**

At 9 eV, 2παw = 0.0152. If Q₂ were 1, the two-photon cross section would be

2π × (0.0152)² × 1.90×10⁻⁵⁰ cm⁴ s ≈ 2.7×10⁻⁵³ cm⁴ s,

almost a thousand times below the unit estimate. But Q₂ is not near 1, because it contains a squared energy denominator. Keep a single intermediate level k in G₁. It contributes the amplitude ⟨k|z|g⟩/(E_g + ħω − E_k), whose square in atomic units is (d/Δ)². Here d = |⟨k|z|g⟩|/a₀, and Δ is the detuning E_k − E_g − ħω divided by E_h.

For hydrogen at 9 eV the nearest level is 2p, with d = 0.745 and a detuning of 1.204 eV. Then (d/Δ)² ≈ 280. The complete sum, over all bound and continuum intermediate states, gives Q₂ = 460, so that

σ₂ ≈ 2π × (0.0152)² × 460 × 1.90×10⁻⁵⁰ cm⁴ s ≈ 1.3×10⁻⁵⁰ cm⁴ s.

The small coupling is largely offset by the large value of Q₂. The squared energy denominator is one source of this value but not the only one, because Q₂ also contains the last dipole element and the other intermediate states. At 7 eV, for example, the detuning is 3.204 eV and (d/Δ)² is only about 40, yet the computed σ₂ = 1.24×10⁻⁵⁰ cm⁴ s corresponds to Q₂ ≈ 750. This compensation is numerical and depends on the level structure. It is not a cancellation of α.

The computed cross sections of the 1s state, divided by the unit estimate, are:

N = 1, 16 eV: 0.15
N = 2, 9 eV: 0.66
N = 3, 4.8 eV: 5.1
N = 4, 3.6 eV: 12

In absolute terms, σ₃ = 6.6×10⁻⁸³ cm⁶ s² and σ₄ = 1.1×10⁻¹¹⁵ cm⁸ s³. The estimate is good to about one power of ten in these cases.

The photon energy matters too. At 7, 8, 9 and 10 eV, σ₂ is 1.2, 1.1, 1.3 and 9.1 in units of 10⁻⁵⁰ cm⁴ s. The value is flat over much of this range and rises towards the 2p resonance at 10.204 eV. The 2p term alone, with a fixed last dipole element, would predict a rise from 9 to 10 eV by (1.204/0.204)² × (10/9)² ≈ 43. The computed rise is a factor of 7. The rest of the sum and the energy dependence of the last element therefore cannot be ignored at 9 eV.

**5. A first guess at the limit**

Put the unit estimate into the rate:

W_N ~ a₀^(2N) τ^(N−1) F^N = (1/τ)(a₀²τF)^N.

At the flux

F* = 1/(a₀²τ) = 1.48×10³³ photons/(cm² s)

every order gives the same rate 1/τ. There is then no small parameter left. The corresponding intensity is I* = ħωF* = wE_h/(a₀²τ).

It is useful to express I* through the atomic intensity I_a, the intensity of a wave whose peak field is E_a = E_h/(ea₀). The relation (eE₀/2)² = 2παħI, applied to this field, reads E_h²/(4a₀²) = 2παħI_a. Therefore

I_a = E_h²/(8παħa₀²) = E_h/(8παa₀²τ) = 3.51×10¹⁶ W/cm²,

and

I* = 8παw I_a = 4 × 0.0152 × 3.51×10¹⁶ W/cm² ≈ 2.1×10¹⁵ W/cm² at 9 eV.

This guess knows nothing about detunings. Yet a small detuning, which helps to make Q₂ large, also makes the correction large.

**6. The first correction near an intermediate level**

Let one level k lie closest to one-photon resonance, and let the detuning D = E_k − E_g − ħω be positive. Keep the amplitude a of the ground state with no photon absorbed and the amplitude b of level k with one photon absorbed. Choose phases so that the coupling v = (eE₀/2)⟨k|z|g⟩ is real and positive, and measure energy from E_g. The equations for φ₀ and φ₁, now without dropping the back-coupling, are

λa = vb,
λb = Db + va,

where λ is the shift of the dressed level. Inserting b = λa/v from the first equation in the second gives λ² − Dλ − v² = 0. The root that vanishes with the field belongs to the state that grows out of the ground state:

λ = (D − S)/2, S = √(D² + 4v²).

The population of level k in this state is

P = b²/(a² + b²) = λ²/(v² + λ²).

The quadratic equation gives v² = λ² − Dλ. The denominator is then 2λ² − Dλ = λ(2λ − D) = −λS, and

P = −λ/S = (S − D)/(2S).

Define the dimensionless parameter

ε = v²/D² = (I/4I_a)(d/Δ)².

The second form follows from (eE₀/2)² = (I/I_a) E_h²/(4a₀²). This ε, without a subscript, is not the permittivity ε₀. Since S = D√(1 + 4ε),

P = ½[1 − (1 + 4ε)^(−1/2)].

For small ε, (1 + 4ε)^(−1/2) = 1 − 2ε + 6ε² − …, so P = ε − 3ε² + ….

Ionization proceeds from level k by one more photon, at a rate proportional to P times the intensity. Lowest-order perturbation theory replaces P by ε. If the last dipole element stays fixed and the ionization width of k is small compared with D, the ratio of the true rate to the perturbative one is

R = P/ε = 1 − 3ε + ….

The coefficient 3 has two sources. The second amplitude equation gives b/a = −v/(D − λ). To leading order λ = −v²/D = −εD, so the denominator grows to D(1 + ε), and (b/a)² = ε(1 − 2ε). This is the effect of the light shift, which moves the atom away from resonance. In addition, a² = 1 − ε, because part of the population has left the bare ground state. The product is ε(1 − 2ε)(1 − ε) ≈ ε(1 − 3ε).

The correction also changes the apparent power law. To first order,

d ln W₂/d ln I = 2 − 3ε,

so the slope on a logarithmic plot falls below 2 before the rate is grossly wrong.

The natural intensity scale is the one at which ε = 1:

I₁ = 4I_a (Δ/d)².

Because of the factor 3, the rate falls 20 percent below the perturbative one well before ε = 1: near ε ≈ 0.07 by the linear term alone, and near ε ≈ 0.085 by the closed formula.

**7. Hydrogen close to resonance and away from it**

The perturbative rate can be compared with one that does not expand in the field. In the Floquet method the equations for all φ_j are solved together, with outgoing electrons in the continuum. The dressed energy then has the imaginary part −ħW/2, which gives the rate W. In the limit of zero field this rate agrees with σ₂F² and σ₃F³ to better than 0.1 percent. The numerical check below gives the details.

At 10 eV the detuning from 2p is 0.204 eV. For I = 5×10¹¹ W/cm² the parameter is ε = 0.035. The linear correction gives R = 1 − 3 × 0.035 ≈ 0.89, the closed two-level formula gives 0.906, and the Floquet rate gives 0.906. Agreement to this many digits at a single point should not be taken as the general accuracy of a model that leaves out all other levels.

At 9 eV the detuning is six times larger and I₁ = 4.95×10¹⁴ W/cm², so that ε = I/I₁. The ratios to the perturbative rate are:

10¹³ W/cm²: two-level 0.94, Floquet 0.93
4×10¹³ W/cm²: two-level 0.81, Floquet 0.78
10¹⁴ W/cm²: two-level 0.63, Floquet 0.62
2×10¹⁴ W/cm²: two-level 0.47, Floquet 0.49
8×10¹⁴ W/cm²: two-level 0.20, Floquet 0.29

The two-level formula does better here than its derivation justifies, since section 4 showed that the 2p term with a fixed last element does not describe σ₂ at 9 eV. A partial cancellation among the omitted effects is a plausible reason, but this is a conjecture. At the highest intensity the formula clearly fails.

The rate at 10¹³ W/cm² shows how the numbers combine. The flux is F = F* × I/I* = 1.48×10³³ × 10¹³/(2.13×10¹⁵) ≈ 6.9×10³⁰ photons/(cm² s). Then σ₂F² ≈ 1.26×10⁻⁵⁰ × (6.9×10³⁰)² ≈ 6.0×10¹¹ s⁻¹, and the factor 0.93 lowers this to 5.6×10¹¹ s⁻¹.

Doubling the intensity to 2×10¹³ W/cm² raises the Floquet rate to 2.12×10¹² s⁻¹, a factor of 3.75 instead of 4. The slope is ln 3.75/ln 2 ≈ 1.91. The formula 2 − 3ε, with ε = 0.03 in the middle of the interval, also gives 1.91. The match in the last digit is accidental: the closed two-level formula gives R = 0.943 and 0.893 at the two intensities, a slope of 1.92.

**8. Where perturbation theory fails**

Failure is gradual, so a criterion has to be chosen. With the true rate 20 percent below the perturbative rate σ₂F² as the mark, the two-photon law for hydrogen at 9 eV fails near

I ≈ 3.5×10¹³ W/cm².

This is 0.07 of I₁ and about one sixtieth of I*. The unit estimate, which serves well for the cross section, is far too optimistic as a limit of validity.

Closer to resonance the limit falls as Δ², as long as one level dominates. At exact resonance I₁ vanishes and the present expansion has no range of validity; the width of the intermediate level must then be included. Far from all resonances, I₁ is no more than a scale. Shifts of other levels and the absorption of further photons can then be as important as the two-level correction.

Two other limits must be kept apart from this one. The first is depletion. In a steady field the surviving fraction of atoms is e^(−Wt), and the ion yield stops growing once Wt exceeds 1, even if W itself is given perfectly by σ_N F^N. At 10¹⁴ W/cm² the computed rate is 3.8×10¹³ s⁻¹, so the atom lives for about 26 fs. A longer pulse of that intensity measures saturation rather than the cross section.

The second limit concerns the notion of a rate. At 8×10¹⁴ W/cm² the computed rate is 1.1×10¹⁵ s⁻¹, which means a lifetime of 0.9 fs. With w = 0.0152/(2πα) ≈ 0.33, the optical period 2πτ/w is about 0.46 fs. The atom survives for roughly two periods. A steady-field rate applies only if the pulse is switched on slowly compared with the optical period, and such a pulse ionizes most atoms before it reaches full intensity. The Floquet width remains well defined mathematically, but the yield from a pulse has to be found by following the electron in time.

Numerical output

The listing of the program is left out; the values it computed are these.

```
atomic area a0^2 = 2.8003e-17 cm^2
atomic time tau = 2.4189e-17 s
unit factor per photon a0^2 tau = 6.774e-34 cm^2 s
two-photon unit in SI = 1.897e-58 m^4 s
atomic intensity I_a = 3.509e+16 W/cm^2
N=1, photon 16.0 eV: Q_N = 8.596e-01 (atomic units)
  unit estimate = 2.80e-17 cm^2
  computed sigma = 4.077e-18 cm^2, ratio 0.146
N=2, photon 9.0 eV: Q_N = 4.597e+02 (atomic units)
  unit estimate = 1.90e-50 cm^4 s^1
  computed sigma = 1.260e-50 cm^4 s^1, ratio 0.664
N=3, photon 4.8 eV: Q_N = 1.542e+06 (atomic units)
  unit estimate = 1.28e-83 cm^6 s^2
  computed sigma = 6.585e-83 cm^6 s^2, ratio 5.13
N=4, photon 3.6 eV: Q_N = 1.430e+09 (atomic units)
  unit estimate = 8.70e-117 cm^8 s^3
  computed sigma = 1.058e-115 cm^8 s^3, ratio 12.2
one-photon closed formula = 4.077e-18 cm^2
2 pi alpha w at 9 eV = 0.0152
sigma_2 at 9 eV if Q_2 were 1 = 2.74e-53 cm^4 s
sigma_2 at 7.0 eV = 1.244e-50 cm^4 s
sigma_2 at 8.0 eV = 1.116e-50 cm^4 s
sigma_2 at 10.0 eV = 9.102e-50 cm^4 s
N=2: Floquet/perturbative rate at zero field = 0.9998
N=3: Floquet/perturbative rate at zero field = 0.9995
1s-2p dipole = 0.7449 e a0
1s-2p energy = 10.204 eV
10 eV, 5e+11 W/cm^2: epsilon = 0.0351
  rate ratio: two-level 0.9057, Floquet 0.9060
detuning from 2p at 9 eV = 1.204 eV
flux F* = 1.476e+33 photons/(cm^2 s)
unit-estimate ceiling I* at 9 eV = 2.13e+15 W/cm^2
I_1 (epsilon = 1) at 9 eV = 4.95e+14 W/cm^2
I = 1e+13 W/cm^2: rate 5.638e+11 1/s, Floquet/perturbative 0.930
I = 2e+13 W/cm^2: rate 2.117e+12 1/s, Floquet/perturbative 0.873
I = 4e+13 W/cm^2: rate 7.608e+12 1/s, Floquet/perturbative 0.785
I = 7e+13 W/cm^2: rate 2.051e+13 1/s, Floquet/perturbative 0.691
I = 1e+14 W/cm^2: rate 3.784e+13 1/s, Floquet/perturbative 0.625
I = 2e+14 W/cm^2: rate 1.197e+14 1/s, Floquet/perturbative 0.494
I = 4e+14 W/cm^2: rate 3.673e+14 1/s, Floquet/perturbative 0.379
I = 8e+14 W/cm^2: rate 1.132e+15 1/s, Floquet/perturbative 0.292
larger/smaller Floquet basis at top intensity = 1.0000
20 percent error first reached near 3.5e+13 W/cm^2
  as a fraction of I_1: 0.07
  as a fraction of I*: 0.017
PASS
```
